# Direction-dependent optical phonons from Born charges and electronic permittivity: verification in Python

```python
"""Long-wave optical phonons of an insulator (Hartree atomic units inside).

Result under test: for q -> 0 along the unit vector n, the force constants are
  C(n) = C0 + (4 pi / V) (n.Z)(n.Z)^T / (n.eps.n),
C0 : force constants at zero macroscopic field,  V : cell volume,
Z  : Born charges, Z[a, kb] = V dP_a/du_kb at zero field,
eps: electronic (clamped-ion) permittivity.
Independent road: point ions with induced dipoles, whose Coulomb lattice sums
are evaluated at a small but finite q and whose dipoles are then eliminated.
The worked example uses round model inputs in the rough range of NiO.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erfc

PC = sc.physical_constants
HA_MEV = 1000 * PC["Hartree energy in eV"][0]
BOHR_A = PC["Bohr radius"][0] * 1e10
BOHR_NM = BOHR_A / 10
AMU = PC["atomic mass constant"][0] / sc.m_e
MEV_CM = PC["electron volt-inverse meter relationship"][0] / 1e5
HBARC_EV_NM = sc.hbar * sc.c / sc.e * 1e9
FIELD_MV_CM = PC["atomic unit of electric field"][0] / 1e8
POL_UC_CM2 = sc.e / PC["Bohr radius"][0] ** 2 * 100
I3 = np.eye(3)


def integer_grid(m):
    r = np.arange(-m, m + 1)
    return np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T


def dipole_kernel(cell, sites, q, scale=2.4):
    """Ewald sum of the dipole-dipole interaction. At q = 0 the G = 0 term
    is left out, which means zero macroscopic field."""
    n = len(sites)
    vol = abs(np.linalg.det(cell))
    eta = scale / vol ** (1 / 3)
    lattice = integer_grid(4) @ cell
    G = integer_grid(7) @ (2 * np.pi * np.linalg.inv(cell).T)
    k = G + q
    k2 = np.sum(k * k, axis=1)
    keep = k2 > 1e-20
    G, k, k2 = G[keep], k[keep], k2[keep]
    weight = 4 * np.pi / vol * np.exp(-k2 / (4 * eta**2)) / k2
    T = np.zeros((3 * n, 3 * n), complex)
    for i in range(n):
        for j in range(n):
            d = sites[j] - sites[i]
            w = weight * np.exp(-1j * (G @ d))
            block = (k * w[:, None]).T @ k
            r = lattice + d
            r2 = np.sum(r * r, axis=1)
            r, r2 = r[r2 > 1e-12], r2[r2 > 1e-12]
            s = np.sqrt(r2)
            gauss = 2 * eta * s / np.sqrt(np.pi) * np.exp(-eta**2 * r2)
            b1 = (erfc(eta * s) + gauss) / s**3
            b2 = (3 * erfc(eta * s) + gauss * (3 + 2 * eta**2 * r2)) / s**5
            phase = np.exp(1j * (r @ q))
            block = block + np.sum(phase * b1) * I3
            block = block - (r * (phase * b2)[:, None]).T @ r
            if i == j:
                block = block - 4 * eta**3 / (3 * np.sqrt(np.pi)) * I3
            T[3*i:3*i+3, 3*j:3*j+3] = block
    return T


def energy_blocks(model, q):
    """Second-order energy: u K u/2 + p B u + p A p/2, p = induced dipoles."""
    cell, sites, charges, alphas, springs = model
    n = len(sites)
    T = dipole_kernel(cell, sites, q)
    T0 = dipole_kernel(cell, sites, np.zeros(3)).real
    Q = np.diag(np.repeat(charges, 3))
    S = np.zeros((3 * n, 3 * n))  # static field gradients at the ions
    for i in range(n):
        S[3*i:3*i+3, 3*i:3*i+3] = -sum(
            T0[3*i:3*i+3, 3*j:3*j+3] * charges[j] for j in range(n))
    K = Q @ T @ Q + Q @ S
    for i, j, d, strength in springs:  # bonds along +d and -d
        for a in range(3):
            x, y = 3 * i + a, 3 * j + a
            K[x, x] += 2 * strength
            K[y, y] += 2 * strength
            K[x, y] -= 2 * strength * np.cos(q @ d)
            K[y, x] -= 2 * strength * np.cos(q @ d)
    return K, T @ Q + S, T + np.diag(1 / np.repeat(alphas, 3)), Q


def force_constants(model, q):
    K, B, A, _ = energy_blocks(model, q)
    return K - B.conj().T @ np.linalg.solve(A, B)


def zero_field_response(model):
    """C0, Born charges, electronic and static permittivity."""
    K, B, A, Q = energy_blocks(model, np.zeros(3))
    K, B, A = K.real, B.real, A.real
    assert np.linalg.eigvalsh(A)[0] > 0  # no dipole instability
    vol = abs(np.linalg.det(model[0]))
    add = np.tile(I3, (1, len(model[1])))
    C0 = K - B.T @ np.linalg.solve(A, B)
    Z = add @ (Q - np.linalg.solve(A, B))
    eps = I3 + 4 * np.pi / vol * add @ np.linalg.solve(A, add.T)
    coupled = np.block([[K, B.T], [B, A]])
    drive = np.vstack([Q @ add.T, add.T])
    inverse = np.linalg.pinv(coupled, rcond=1e-10)
    eps0 = I3 + 4 * np.pi / vol * drive.T @ inverse @ drive
    return C0, Z, eps, eps0


def field_term(n, Z, eps, vol):
    v = n @ Z
    return 4 * np.pi / vol * np.outer(v, v) / (n @ eps @ n)


def squared_frequencies(C, masses):
    m = np.sqrt(np.repeat(masses, 3))
    return np.linalg.eigvalsh(C / np.outer(m, m))


# ---- Triclinic test crystal: every tensor component is active ----
cell = np.array([[7.0, 0, 0], [1.0, 7.5, 0], [0.6, -0.9, 8.2]])
sites = np.array([[0, 0, 0], [0.5, 0.5, 0], [0.5, 0, 0.5]]) @ cell
springs = [(i, j, sites[j] - sites[i], s)
           for i, j, s in [(0, 1, 0.08), (0, 2, 0.10), (1, 2, 0.07)]]
tri = (cell, sites, np.array([2.0, -0.8, -1.2]),
       np.array([8.0, 10.0, 6.0]), springs)
tri_mass = np.array([40.0, 16.0, 24.0]) * AMU
tri_vol = abs(np.linalg.det(cell))
q_test = np.array([0.2, 0.1, -0.3])
ewald_change = np.max(abs(dipole_kernel(cell, sites, q_test, 2.4)
                          - dipole_kernel(cell, sites, q_test, 2.8)))
assert ewald_change < 1e-10

C0, Z, eps, eps0 = zero_field_response(tri)
n = np.array([0.3, -0.5, 0.8])
n /= np.linalg.norm(n)
predicted = C0 + field_term(n, Z, eps, tri_vol)


def remainder(size):
    return np.max(abs(force_constants(tri, size * n) - predicted))


limit_error = remainder(2e-5)
assert limit_error < 1e-7
order_ratio = remainder(0.01) / remainder(0.005)
assert 3.8 < order_ratio < 4.2  # remainder falls as q squared
Z_swapped = np.hstack([Z[:, 3*i:3*i+3].T for i in range(3)])
swapped_error = np.max(abs(force_constants(tri, 2e-5 * n) - C0
                           - field_term(n, Z_swapped, eps, tri_vol)))
assert swapped_error > 100 * limit_error  # index order is really tested

w0 = squared_frequencies(C0, tri_mass)
assert w0[3] > 0
top_modes = []
for direction in (I3[0], I3[1], I3[2], n):
    w = squared_frequencies(force_constants(tri, 2e-5 * direction), tri_mass)
    tol = 1e-6 * w0[-1]
    assert np.all(w >= w0 - tol) and np.all(w[:-1] <= w0[1:] + tol)
    lst_modes = np.prod(w[3:] / w0[3:])
    lst_static = (direction @ eps0 @ direction) / (direction @ eps @ direction)
    assert abs(lst_modes / lst_static - 1) < 1e-5
    top_modes.append(np.sqrt(w[-1]) * HA_MEV)
assert max(top_modes[:3]) - min(top_modes[:3]) > 1e-3

# ---- Worked example: rocksalt crystal in the rough range of NiO ----
a_A, born, eps_inf, to_meV = 4.2, 2.2, 5.5, 50.0
mass_amu = np.array([58.69, 16.00])
a = a_A / BOHR_A
vol = a**3 / 4
mass = mass_amu * AMU
mu = mass[0] * mass[1] / mass.sum()
wt2 = (to_meV / HA_MEV) ** 2
delta2 = 4 * np.pi * born**2 / (vol * mu * eps_inf)
wl2 = wt2 + delta2
lo_meV = np.sqrt(wl2) * HA_MEV
eps_static = eps_inf * wl2 / wt2

# Polarizable-ion lattice having the same Born charge and permittivity
ion_charge = 3 * born / (eps_inf + 2)
alpha_sum = 3 * vol / (4 * np.pi) * (eps_inf - 1) / (eps_inf + 2)
fcc = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
rock_sites = np.array([[0, 0, 0], [a / 2, a / 2, a / 2]])


def rocksalt(strength):
    bonds = [(0, 1, a / 2 * I3[i], strength) for i in range(3)]
    return (fcc, rock_sites, np.array([ion_charge, -ion_charge]),
            alpha_sum * np.array([0.3, 0.7]), bonds)


coulomb_part = zero_field_response(rocksalt(0.0))[0][0, 0]
bond = (mu * wt2 - coulomb_part) / 6
assert bond > 0
rock = rocksalt(bond)
_, Zr, er, e0r = zero_field_response(rock)
assert np.allclose(Zr[:, :3], born * I3, atol=1e-8)
assert np.allclose(er, eps_inf * I3, atol=1e-8)
assert np.allclose(e0r, eps_static * I3, atol=1e-6)
w = squared_frequencies(force_constants(rock, 2e-5 * n), mass)
lattice_meV = np.sqrt(w[3:]) * HA_MEV
assert np.allclose(lattice_meV, [to_meV, to_meV, lo_meV], atol=1e-4)

# Field and polarization of a small relative displacement
shift_A = 0.01
pol = born * shift_A / BOHR_A / vol
field = 4 * np.pi * pol / eps_inf

# Retardation and dispersion at a back-scattering Raman wavevector
laser_nm = 532.0
q_nm = 4 * np.pi * np.sqrt(eps_inf) / laser_nm
q_light = to_meV / 1000 * np.sqrt(eps_inf) / HBARC_EV_NM
kappa = q_nm / q_light
L2 = wl2 / wt2
g = np.sqrt(L2 - 1)
maxwell = np.array([[0, 1, 0, 0], [-1, 0, g, 0],
                    [0, -g, 0, -1j * kappa], [0, 0, -1j * kappa, 0]])
freq = np.linalg.eigvals(maxwell).imag
x = np.min(freq[freq > 0])
assert abs(kappa**2 * (1 - x**2) / (x**2 * (L2 - x**2)) - 1) < 1e-5
retard_meV = to_meV * (x - 1)
w = squared_frequencies(
    force_constants(rock, q_nm * BOHR_NM * I3[0]), mass)
disp_lo = np.sqrt(w[-1]) * HA_MEV - lo_meV
disp_to = np.sqrt(w[-2]) * HA_MEV - to_meV

# Free carriers: undamped, mass equal to the free-electron mass
carriers_cm3 = 1e18
density = carriers_cm3 * (BOHR_A * 1e-8) ** 3
wp2 = 4 * np.pi * density / eps_inf
mix = np.sqrt(delta2 * wp2)
plus2 = np.linalg.eigvalsh([[wl2, mix], [mix, wp2]])[-1]
assert abs((wl2 - plus2) / (wt2 - plus2) - wp2 / plus2) < 1e-9
carrier_meV = np.sqrt(plus2) * HA_MEV - lo_meV

# Film in vacuum: in-plane mode with a potential even across the film
film_nm, film_q = 20.0, 0.01
h = film_q * film_nm / 2
X = 1 / np.tanh(h)
film2 = (eps_inf * wl2 + X * wt2) / (eps_inf + X)
ef = eps_inf * (wl2 - film2) / (wt2 - film2)
up, dn = np.exp(h), np.exp(-h)
match = np.array([[up, dn, -1, 0], [ef * up, -ef * dn, 1, 0],
                  [dn, up, 0, -1], [ef * dn, -ef * up, 0, -1]])
sv = np.linalg.svd(match, compute_uv=False)
assert sv[-1] / sv[0] < 1e-10
film_meV = np.sqrt(film2) * HA_MEV

# Magnetic anisotropy, heating, input error, broken charge neutrality
aniso_meV = 3.0
aniso_lo = np.sqrt(((to_meV + aniso_meV) / HA_MEV) ** 2
                   + delta2) * HA_MEV - lo_meV
beta, gruneisen, heat = 4e-5, 2.5, 100.0
growth = beta * heat
hot_to = to_meV * (1 - gruneisen * growth)
hot_lo = np.sqrt((hot_to / HA_MEV) ** 2 + delta2 / (1 + growth)) * HA_MEV
eps_error_lo = np.sqrt(wt2 + delta2 / 1.2) * HA_MEV - lo_meV
z_bad = np.array([born, -born + 0.05])
bad = mu * wt2 * np.array([[1, -1], [-1, 1]])
bad = bad + 4 * np.pi / (vol * eps_inf) * np.outer(z_bad, z_bad)
bad = bad / np.sqrt(np.outer(mass, mass))
false_gap = np.sqrt(np.linalg.eigvalsh(bad)[0]) * HA_MEV

print("TRICLINIC TEST CRYSTAL")
print(f"Ewald splitting change: {ewald_change:.1e} a.u.")
print(f"Force-constant error, q=2e-5/bohr: {limit_error:.1e} a.u.")
print(f"Same with Born indices swapped: {swapped_error:.1e} a.u.")
print(f"Remainder ratio on halving q: {order_ratio:.3f}")
print(f"Top mode, zero field: {np.sqrt(w0[-1])*HA_MEV:.3f} meV")
for name, value in zip("xyz", top_modes):
    print(f"Top mode, q along {name}: {value:.3f} meV")
print(f"LST ratio from modes, oblique q: {lst_modes:.6f}")
print(f"LST ratio from permittivities: {lst_static:.6f}")
print("NiO-RANGE EXAMPLE (round inputs)")
print(f"Lattice constant: {a_A:.2f} angstrom")
print(f"Cell volume: {vol*BOHR_A**3:.3f} angstrom^3")
print(f"Masses Ni, O: {mass_amu[0]:.2f}, {mass_amu[1]:.2f} u")
print(f"Reduced mass: {mu/AMU:.3f} u")
print(f"Born charge: {born:.2f} e")
print(f"Electronic permittivity: {eps_inf:.2f}")
print(f"Transverse energy: {to_meV:.2f} meV = {to_meV*MEV_CM:.1f} cm^-1")
print(f"Field term, square root: {np.sqrt(delta2)*HA_MEV:.2f} meV")
print(f"Longitudinal energy: {lo_meV:.2f} meV = {lo_meV*MEV_CM:.1f} cm^-1")
print(f"Splitting: {lo_meV-to_meV:.2f} meV")
print(f"Static permittivity: {eps_static:.2f}")
print(f"Lattice-sum TO, TO, LO: {lattice_meV.round(3)} meV")
print(f"Model bare ion charge: {ion_charge:.3f} e")
print(f"Relative displacement: {shift_A:.3f} angstrom")
print(f"Zero-field polarization: {pol*POL_UC_CM2:.3f} uC/cm2")
print(f"Longitudinal field size: {field*FIELD_MV_CM:.3f} MV/cm")
print("NEGLECTED EFFECTS AND INPUT ERRORS")
print(f"Laser wavelength: {laser_nm:.0f} nm")
print(f"Raman wavevector: {q_nm:.4f} nm^-1")
print(f"Light-line wavevector at TO: {q_light:.2e} nm^-1")
print(f"Retardation shift of TO: {retard_meV:.5f} meV")
print(f"Dispersion shift of LO, TO: {disp_lo:.5f}, {disp_to:.5f} meV")
print(f"Carrier density: {carriers_cm3:.1e} cm^-3")
print(f"Screened plasmon energy: {np.sqrt(wp2)*HA_MEV:.2f} meV")
print(f"LO shift, ideal undamped carriers: {carrier_meV:.2f} meV")
print(f"Film thickness: {film_nm:.0f} nm, in-plane q: {film_q:.3f} nm^-1")
print(f"Film in-plane mode: {film_meV:.2f} meV")
print(f"Assumed magnetic TO anisotropy: {aniso_meV:.1f} meV")
print(f"LO shift, q along magnetic axis: {aniso_lo:.2f} meV")
print(f"Rough volume expansion: {beta:.1e} K^-1")
print(f"Rough TO Grueneisen parameter: {gruneisen:.1f}")
print(f"TO, LO shift 300 to 400 K: {hot_to-to_meV:.2f}, "
      f"{hot_lo-lo_meV:.2f} meV")
print(f"LO shift, permittivity 20% high: {eps_error_lo:.2f} meV")
print(f"Born charge sum error: {z_bad.sum():.3f} e")
print(f"False acoustic gap: {false_gap:.3f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
TRICLINIC TEST CRYSTAL
Ewald splitting change: 1.4e-17 a.u.
Force-constant error, q=2e-5/bohr: 9.3e-10 a.u.
Same with Born indices swapped: 2.0e-03 a.u.
Remainder ratio on halving q: 3.999
Top mode, zero field: 100.334 meV
Top mode, q along x: 100.335 meV
Top mode, q along y: 100.335 meV
Top mode, q along z: 100.479 meV
LST ratio from modes, oblique q: 1.509643
LST ratio from permittivities: 1.509643
NiO-RANGE EXAMPLE (round inputs)
Lattice constant: 4.20 angstrom
Cell volume: 18.522 angstrom^3
Masses Ni, O: 58.69, 16.00 u
Reduced mass: 12.572 u
Born charge: 2.20 e
Electronic permittivity: 5.50
Transverse energy: 50.00 meV = 403.3 cm^-1
Field term, square root: 53.46 meV
Longitudinal energy: 73.20 meV = 590.4 cm^-1
Splitting: 23.20 meV
Static permittivity: 11.79
Lattice-sum TO, TO, LO: [50.    50.    73.201] meV
Model bare ion charge: 0.880 e
Relative displacement: 0.010 angstrom
Zero-field polarization: 1.903 uC/cm2
Longitudinal field size: 3.908 MV/cm
NEGLECTED EFFECTS AND INPUT ERRORS
Laser wavelength: 532 nm
Raman wavevector: 0.0554 nm^-1
Light-line wavevector at TO: 5.94e-04 nm^-1
Retardation shift of TO: -0.00329 meV
Dispersion shift of LO, TO: -0.00026, -0.00039 meV
Carrier density: 1.0e+18 cm^-3
Screened plasmon energy: 15.83 meV
LO shift, ideal undamped carriers: 0.93 meV
Film thickness: 20 nm, in-plane q: 0.010 nm^-1
Film in-plane mode: 59.26 meV
Assumed magnetic TO anisotropy: 3.0 meV
LO shift, q along magnetic axis: 2.08 meV
Rough volume expansion: 4.0e-05 K^-1
Rough TO Grueneisen parameter: 2.5
TO, LO shift 300 to 400 K: -0.50, -0.42 meV
LO shift, permittivity 20% high: -3.33 meV
Born charge sum error: 0.050 e
False acoustic gap: 0.344 meV
ALL CHECKS PASSED
```
